\textbf{Student.} A level shift is what phonons do to an electron. A frequency shift is what an electron does to a phonon. Why should these two be the same number?

\textbf{Lecturer.} Because both are the same second derivative of one energy. Let $E(\{f\},\{n\})$ be the energy of a crystal at fixed volume, labelled by the occupations $f_{b\mathbf k}$ of the electron states (band $b$, wavevector $\mathbf k$, one spin) and by the phonon numbers $n_{\mathbf q\nu}$ (wavevector $\mathbf q$, branch $\nu$). The premise is that $E$ extends to continuous occupations and is twice continuously differentiable in them. The electron level and the phonon quantum are defined by
\begin{equation}
\varepsilon_{b\mathbf k}=\frac{\partial E}{\partial f_{b\mathbf k}},\qquad
\hbar\omega_{\mathbf q\nu}=\frac{\partial E}{\partial n_{\mathbf q\nu}},
\label{defs}
\end{equation}
with all other occupations held fixed. Mixed derivatives of such a function do not depend on their order, so
\begin{equation}
\frac{\partial\varepsilon_{b\mathbf k}}{\partial n_{\mathbf q\nu}}
=\frac{\partial^2E}{\partial n_{\mathbf q\nu}\,\partial f_{b\mathbf k}}
=\frac{\partial(\hbar\omega_{\mathbf q\nu})}{\partial f_{b\mathbf k}} .
\label{brooks}
\end{equation}
This is Brooks' theorem: the level shift per phonon equals the phonon shift per electron.

\textbf{Student.} But occupations are whole numbers. You are differentiating something that lives on a grid.

\textbf{Lecturer.} Then use differences. Take one electron state and one mode, keep everything else fixed, and write $E(f,n)$ for the four energies with $f,n\in\{0,1\}$. Rearranging them gives
\begin{equation}
\begin{split}
&[E(1,1)-E(0,1)]-[E(1,0)-E(0,0)]\\
&\quad=[E(1,1)-E(1,0)]-[E(0,1)-E(0,0)] .
\end{split}
\label{grid}
\end{equation}
On the left, the energy for adding the electron changes because a phonon is present. On the right, the energy for adding the phonon changes because the electron is present. This version needs no smoothness.

\textbf{Student.} I accept that for one level. A gap involves two.

\textbf{Lecturer.} Move a fraction $p$ of an electron from a valence state $v$ to a conduction state $c$, so that $f_v=1-p$ and $f_c=p$. By the chain rule,
\begin{equation}
E_g=\frac{\partial E}{\partial p}=\varepsilon_c-\varepsilon_v,\qquad
\delta\omega_{\mathbf q\nu}=\left.\frac{\partial\omega_{\mathbf q\nu}}{\partial p}\right|_{p=0}
=\frac{\partial\omega_{\mathbf q\nu}}{\partial f_c}-\frac{\partial\omega_{\mathbf q\nu}}{\partial f_v}.
\label{pair}
\end{equation}
Subtracting Eq.~(\ref{brooks}) for $v$ from that for $c$ gives $\partial E_g/\partial n_{\mathbf q\nu}=\hbar\,\delta\omega_{\mathbf q\nu}$ at $p=0$. Here $\delta\omega$ is the frequency change per electron--hole pair.

\textbf{Student.} That gives the shift per phonon. It cannot tell me the shift when no phonon is present.

\textbf{Lecturer.} Correct, and a further premise supplies it. Let the nuclei move harmonically on the adiabatic potential belonging to the given electron occupations. With $E_0(p)$ the minimum of that potential, the oscillator spectrum gives
\begin{equation}
E(p,\{n\})=E_0(p)+\sum_{\mathbf q\nu}\hbar\omega_{\mathbf q\nu}(p)\left(n_{\mathbf q\nu}+\tfrac12\right).
\label{harm}
\end{equation}
The sum runs over modes of positive frequency, which leaves out rigid translations. Differentiate at $p=0$ and subtract the static gap $E_0'(0)$:
\begin{equation}
\Delta E_g=\sum_{\mathbf q\nu}\hbar\,\delta\omega_{\mathbf q\nu}\left(n_{\mathbf q\nu}+\tfrac12\right).
\label{gapn}
\end{equation}
The one half is the zero-point motion. Since Eq.~(\ref{gapn}) is linear in the phonon numbers, its thermal average follows by inserting the mean numbers:
\begin{equation}
\Delta E_g(T)=\sum_{\mathbf q\nu}\hbar\,\delta\omega_{\mathbf q\nu}\left(\bar n_{\mathbf q\nu}+\tfrac12\right),\qquad
\bar n=\frac{1}{e^{y}-1},\quad y=\frac{\hbar\omega}{k_BT}.
\label{gapT}
\end{equation}
The electrons stay in their stated occupations, and the phonons are in equilibrium at $p=0$.

\textbf{Student.} Here is my objection. At high temperature each oscillator has mean energy $k_BT$, whatever its frequency. If a pair merely changes frequencies, the energy should not change, so the gap should not either.

\textbf{Lecturer.} You are comparing internal energies at equal temperature. The gap in Eq.~(\ref{gapT}) is a derivative at fixed phonon numbers, averaged afterwards, and that average is a derivative of the free energy. With $Z=\sum_{\{n\}}e^{-E(p,\{n\})/k_BT}$ and $F=-k_BT\ln Z$,
\begin{equation}
\left(\frac{\partial F}{\partial p}\right)_T=\frac1Z\sum_{\{n\}}e^{-E/k_BT}\,\frac{\partial E}{\partial p}
=\left\langle\frac{\partial E}{\partial p}\right\rangle .
\label{free}
\end{equation}
For one oscillator, $F=k_BT\ln[2\sinh(\hbar\omega/2k_BT)]$, and $\partial F/\partial\omega=\hbar(\bar n+\tfrac12)$ reproduces the same shift. The entropy change per pair, again at fixed volume, is therefore
\begin{equation}
\Delta S=-\frac{d\,\Delta E_g}{dT}
=-k_B\sum_{\mathbf q\nu}\frac{\delta\omega_{\mathbf q\nu}}{\omega_{\mathbf q\nu}}\,
\frac{y_{\mathbf q\nu}^2e^{y_{\mathbf q\nu}}}{(e^{y_{\mathbf q\nu}}-1)^2}.
\label{entropy}
\end{equation}
As $T\to\infty$ every $y$ tends to zero and the last fraction tends to one. Likewise $\bar n+\tfrac12$ approaches $1/y$. Hence
\begin{equation}
\Delta E_g\to k_BT\sum_{\mathbf q\nu}\frac{\delta\omega_{\mathbf q\nu}}{\omega_{\mathbf q\nu}},\qquad
\Delta S\to-k_B\sum_{\mathbf q\nu}\frac{\delta\omega_{\mathbf q\nu}}{\omega_{\mathbf q\nu}} .
\label{highT}
\end{equation}
The vibrational internal energy per pair is $\Delta E_g+T\Delta S$, and it tends to zero. Your statement about energy holds, and the gap still changes, through the entropy.

\textbf{Student.} Show me a case where both sides of the theorem can be calculated separately.

\textbf{Lecturer.} Take a ring of $N$ cells, $N$ even, with atoms $A_j$ and $B_j$ in cell $j$ and a fixed circumference. The site energies are $+D$ on $A$ and $-D$ on $B$, with $D>0$. Nearest neighbours are joined by springs of constant $K$, and a bond stretched by $b$ has the hopping element $-(t-gb)$. The electrons are independent, one per atom, so at $p=0$ the lower band is filled with both spins. I keep displacements to second order in the energy. The bond stretches are
\begin{equation}
b_j=u_{B,j}-u_{A,j},\qquad b'_j=u_{A,j}-u_{B,j-1}.
\label{bonds}
\end{equation}
Collect the hoppings from $B$ to $A$ in an $N\times N$ matrix $M$, with $M_{jj}=-(t-gb_j)$ and $M_{j,j-1}=-(t-gb'_j)$, indices taken around the ring. Each singular value $s$ of $M$ couples one combination of $A$ orbitals to one of $B$ orbitals, leaving the block
\begin{equation}
\begin{pmatrix}D&s\\ s&-D\end{pmatrix},\qquad\text{with levels }\pm\sqrt{D^2+s^2}.
\label{block}
\end{equation}

\textbf{Student.} And without displacements?

\textbf{Lecturer.} Then $M$ is circulant, and its singular values are $2t|\cos\theta_m|$ with $\theta_m=\pi m/N$ and $m=0,\dots,N-1$. The one with $m=N/2$ vanishes. It gives the band edges $\pm D$, so the static gap is $2D$. My pair is one electron lifted from the lower edge to the upper edge without changing its spin.

\textbf{Student.} Now the ring vibrates in all its modes. Surely you need a sum over every intermediate state.

\textbf{Lecturer.} The determinant replaces that sum. The diagonal entries and the entries $M_{j,j-1}$ form the two nonzero products, and for even $N$ the second enters with a minus sign:
\begin{equation}
\det M=\prod_j(t-gb_j)-\prod_j(t-gb'_j)
=-2Ngt^{N-1}X+O(u^2),
\label{det}
\end{equation}
where $X=N^{-1}\sum_j(u_{B,j}-u_{A,j})$. I used $\sum_jb_j=NX=-\sum_jb'_j$. The modulus of $\det M$ is the product of all singular values. At zero displacement the nonvanishing ones multiply to
\begin{equation}
\prod_{m\ne N/2}2t|\cos\theta_m|=Nt^{N-1}.
\label{product}
\end{equation}
Dividing gives the smallest singular value $s_0=2g|X|+O(u^2)$, and the edge gap becomes
\begin{equation}
G(u)=2\sqrt{D^2+s_0^2}=2D+\frac{4g^2X^2}{D}+O(u^3).
\label{gapu}
\end{equation}
A mode with $q\neq0$ has a phase that sums to zero around the ring, so its $X$ vanishes. A rigid translation has $X=0$ as well. One mode is left: the zone-centre optical mode, with $A$ and $B$ moving in opposition. To this order it carries the entire gap shift.

\textbf{Student.} Could the pair also push the atoms to new positions?

\textbf{Lecturer.} Equation~(\ref{gapu}) has no linear term, so the pair exerts no force on the undisplaced ring. The filled band exerts none either. Reflection through an atom makes its pull on all bonds equal, and the stretches add up to zero.

\textbf{Student.} The filled band might still destabilise the ring. Then your oscillators would not exist.

\textbf{Lecturer.} Bound its effect. Let $H'$ be the change of the one-electron Hamiltonian. Second-order perturbation theory for the filled lower band, with denominators of at least $2D$, gives
\begin{equation}
\begin{split}
E^{(2)}&=-2\sum_{v,c}\frac{|\langle c|H'|v\rangle|^2}{\varepsilon_c-\varepsilon_v}
\ge-\frac{1}{2D}\,\mathrm{Tr}\,H'^2\\
&=-\frac{g^2}{D}\sum_j\left(b_j^2+b_j'^2\right).
\end{split}
\label{bound}
\end{equation}
The leading factor 2 counts spin. The trace contains each $v,c$ element twice and other terms that are not negative. The springs contribute $\tfrac12K\sum_j(b_j^2+b_j'^2)$. Therefore $K>2g^2/D$ makes every mode except rigid translation stable.

\textbf{Student.} Then calculate the phonon side first.

\textbf{Lecturer.} In the optical mode every cell has $b=X$ and $b'=-X$, so the squared singular values are $4t^2\cos^2\theta_m+4g^2X^2\sin^2\theta_m$. With $\mu=M_AM_B/(M_A+M_B)$, the kinetic energy is $\tfrac12N\mu\dot X^2$. The part of the potential quadratic in $X$ consists of spring energy, filled-band energy and pair energy:
\begin{equation}
\begin{split}
\tfrac12N\mu\,\omega(p)^2X^2&=\left(NK-\frac{4Ng^2C}{D}+\frac{4pg^2}{D}\right)X^2,\\
C&=\frac1N\sum_{m=0}^{N-1}\frac{\sin^2\theta_m}{\sqrt{1+(2t/D)^2\cos^2\theta_m}} .
\end{split}
\label{potential}
\end{equation}
Solving for the frequency and differentiating at $p=0$, where $\omega$ denotes $\omega(0)$,
\begin{equation}
\omega(p)^2=\frac2\mu\left(K-\frac{4g^2C}{D}+\frac{4pg^2}{ND}\right),\qquad
\hbar\,\delta\omega=\frac{4\hbar g^2}{N\mu D\omega}.
\label{phononside}
\end{equation}

\textbf{Student.} And the electron side must not use that derivative.

\textbf{Lecturer.} It does not. An oscillator of mass $N\mu$ in its $n$th state has $\langle X^2\rangle=\hbar(n+\tfrac12)/(N\mu\omega)$. Averaging Eq.~(\ref{gapu}) gives
\begin{equation}
\langle G\rangle-2D=\frac{4g^2}{D}\langle X^2\rangle
=\frac{4\hbar g^2}{N\mu D\omega}\left(n+\tfrac12\right).
\label{electronside}
\end{equation}
One more phonon raises the gap by the $\hbar\,\delta\omega$ of Eq.~(\ref{phononside}). The two sides agree.

\textbf{Student.} Put numbers in.

\textbf{Lecturer.} All parameters are assumed and define a model ring: $N=$ 20, $D=$ 1 eV, $t=$ 1.5 eV, $g=$ 1 eV/\AA, $K=$ 5 eV/\AA$^2$, $M_A=$ 60 amu and $M_B=$ 120 amu. The stability condition asks for $K$ above 2.00 eV/\AA$^2$, which is met. The sum is $C=$ 0.330, and Eq.~(\ref{phononside}) gives
\begin{center}
\begin{tabular}{ll}
phonon quantum $\hbar\omega$ & 27.7 meV\\
phonon shift per pair $\hbar\,\delta\omega$ & 0.7534 meV
\end{tabular}
\end{center}
For the electron side, freeze the ring at $X=$ 0.01 \AA\ and diagonalise its full one-electron Hamiltonian. The rise of the gap, divided by $X^2$ and multiplied by $\hbar/(N\mu\omega)$, is a level shift of 0.7534 meV per phonon. It matches the phonon shift to within one part in a thousand.

\textbf{Student.} A real excitation has $p=1$, not an infinitesimal $p$.

\textbf{Lecturer.} For a whole pair, Eq.~(\ref{phononside}) gives $\hbar[\omega(1)-\omega(0)]=$ 0.7435 meV. It is smaller than the derivative because the square root is concave. By Eq.~(\ref{grid}), this finite difference is also the change in whole-pair energy per phonon in the harmonic model.

\textbf{Student.} And the temperature dependence?

\textbf{Lecturer.} I return to the derivative $\delta\omega$. At 300 K, $\bar n+\tfrac12=$ 1.02, so
\begin{center}
\begin{tabular}{ll}
gap shift $\Delta E_g(T)$ & 0.768 meV\\
zero-point part $\tfrac12\hbar\,\delta\omega$ & 0.377 meV\\
high-temperature form $k_BT\,\delta\omega/\omega$ & 0.702 meV\\
entropy change $\Delta S/k_B$ at this temperature & −0.0247\\
high-temperature limit of $\Delta S/k_B$ & −0.0272
\end{tabular}
\end{center}
The pair stiffens the optical mode, so $\delta\omega>0$. The model's gap therefore widens on heating, and exciting a pair lowers the vibrational entropy. A mode softened by the pair would contribute with the opposite sign to both.